# Mass-independent ionic permittivity from Born charges and projected force constants

A six-atom model oxide with cations of 178.5 u and oxygens of 16.0 u has two polar modes along $x$. The mode at 230.4 cm$^{-1}$ contributes 8.994 to the static relative permittivity and the mode at 453.7 cm$^{-1}$ contributes 6.101. If the masses are swapped at fixed force constants and charges, the modes move to 83.0 and 502.1 cm$^{-1}$ and contribute 3.304 and 11.790. Both frequencies and both contributions change, yet the sum is 15.095 each time.

The sum depends only on the force constants, the Born charges and the cell volume. It can be computed without masses, provided that rigid translations are removed properly. The scheme below does this, and the mode sum then serves as a check.

## Conventions and the static response

An insulating crystal has $N$ atoms in a cell of fixed shape and volume $\Omega$. The vector $u$ holds the $3N$ displacements, the same in every cell, and $\mathbf E$ is the macroscopic field. To second order the energy per cell is

$$F=\tfrac12u^T\Phi u-e\,\mathbf E^TZu-\tfrac12\varepsilon_0\Omega\,\mathbf E^T\chi_\infty\mathbf E .$$

Here $\Phi$ is the symmetric matrix of zone-centre force constants at $\mathbf E=0$, and $\chi_\infty=\varepsilon_\infty-1$ is the electronic susceptibility. The $3\times3N$ matrix $Z$ holds the Born charges in units of $e$:

$$Z_{\alpha,\kappa\beta}=\frac{\Omega}{e}\frac{\partial P_\alpha}{\partial u_{\kappa\beta}}\bigg|_{\mathbf E=0},\qquad
\mathbf P=-\frac1\Omega\frac{\partial F}{\partial\mathbf E}=\frac e\Omega Zu+\varepsilon_0\chi_\infty\mathbf E .$$

The three normalized translations are the columns of $T$, with $T_{\kappa\alpha,\beta}=\delta_{\alpha\beta}/\sqrt N$ and $T^TT=1$. Three conditions are assumed:

- $\Phi T=0$: moving the whole crystal costs no energy.
- $ZT=0$: the Born charges sum to zero, so moving the whole crystal creates no polarization.
- $\Phi$ is positive on every displacement orthogonal to $T$: the structure is stable at the zone centre.

Setting $\partial F/\partial u=0$ gives

$$\Phi u=eZ^T\mathbf E. \tag{1}$$

$\Phi$ is singular, so (1) has a solution only if its right side is orthogonal to $T$. It is, because $T^TZ^T=(ZT)^T=0$.

Let $P_T=TT^T$ and $Q=1-P_T$. If $\lambda_i$ and $w_i$ are the non-translational eigenvalues and eigenvectors of $\Phi$, then for any $s>0$ the matrix $\Phi+sP_T$ has the same eigenvectors, with eigenvalues $\lambda_i$, and $s$ on the translations. Hence

$$\Phi^+\equiv\sum_i\frac{w_iw_i^T}{\lambda_i}=(\Phi+sP_T)^{-1}-\frac{P_T}{s}. \tag{2}$$

No eigenvalue threshold is needed. From the spectral form, $\Phi\Phi^+=Q$ and $\Phi^+T=0$. The general solution of (1) is $u=e\Phi^+Z^T\mathbf E+Tc$ with arbitrary $c$. The term $Tc$ carries no dipole, since $ZT=0$. The ionic polarization is therefore $(e^2/\Omega)Z\Phi^+Z^T\mathbf E$. Equating it to $\varepsilon_0\varepsilon_{\rm ion}\mathbf E$ gives

$$\varepsilon_{\rm ion}=C\,Z\Phi^+Z^T,\qquad C=\frac{e^2}{\varepsilon_0\Omega}, \tag{3}$$

and the total relative permittivity is $\varepsilon_\infty+\varepsilon_{\rm ion}$. The constant $C$ has the unit N/m, which cancels that of $\Phi^+$.

## Why the masses drop out

Let $M$ be the diagonal matrix of positive masses. The modes obey

$$D v_m=\omega_m^2v_m,\quad D=M^{-1/2}\Phi M^{-1/2},\quad S_m=ZM^{-1/2}v_m .$$

The null space of $D$ is spanned by $M^{1/2}T$, since $v^TDv$ vanishes only when $M^{-1/2}v$ is a translation. The sum over the other modes is

$$C\sum_m\frac{S_mS_m^T}{\omega_m^2}=C\,ZG_MZ^T,\qquad G_M=M^{-1/2}D^+M^{-1/2}. \tag{4}$$

$G_M$ is not $\Phi^+$: the two remove translations differently. To relate them, take any force vector $f$ and set $w=G_Mf$. Since $\Phi=M^{1/2}DM^{1/2}$,

$$\Phi w=M^{1/2}DD^+M^{-1/2}f .$$

$DD^+$ is one minus the orthogonal projector on $M^{1/2}T$, which is $M^{1/2}T(T^TMT)^{-1}T^TM^{1/2}$. Thus

$$\Phi w=f-MT(T^TMT)^{-1}T^Tf=R^Tf,$$
$$R=1-T(T^TMT)^{-1}T^TM .$$

The matrix $R$ subtracts the centre-of-mass displacement from every atom, and $RT=0$. Because $\Phi w=R^Tf$, we have $w=\Phi^+R^Tf+Tc$. Also $T^TMw=T^TM^{1/2}D^+M^{-1/2}f=0$, as $D^+$ annihilates $M^{1/2}T$, so $Rw=w$. Applying $R$ to the expression for $w$ removes $Tc$ and leaves

$$G_M=R\,\Phi^+R^T. \tag{5}$$

With neutrality, $ZR=Z-(ZT)(T^TMT)^{-1}T^TM=Z$. Then $ZG_MZ^T=Z\Phi^+Z^T$, and the mode sum equals (3) for any positive masses, including different masses on like atoms. The masses decide which rigid translation accompanies the response, and a neutral cell has no dipole that depends on it.

A single mode generally has no such protection. With $u_m=M^{-1/2}v_m$ its contribution to $\varepsilon_{xx}$ is

$$C\,\frac{(Z_xu_m)^2}{u_m^T\Phi u_m}, \tag{6}$$

where $Z_x$ is the $x$ row of $Z$. Where several modes are polar along $x$, the masses generally change the pattern $u_m$, and so the share of each mode. A mode that is the only polar one for its direction keeps the whole sum, as happens along $z$ in the example below when like atoms have equal masses.

## Algorithm

```
input: Phi (3N x 3N, zero field), Z (3 x 3N), volume, eps_inf
1  report |Phi T| and |Z T|            # quality of the data
2  Phi <- (Phi + Phi^T)/2
3  Phi <- Q Phi Q ;  Z <- Z Q          # subtract atomic means
4  s   <- trace(Phi)/(3N-3)
5  Cholesky-factor A = Phi + s T T^T   # failure: not stable
6  solve A X = Z^T                     # three right-hand sides
7  eps_ion <- e^2/(eps0 volume) * Z X
8  return eps_inf + eps_ion
check: choose masses, diagonalize D, drop the three modes that
       overlap with M^(1/2) T, compare the mode sum with step 7
```

Step 6 needs no correction $-P_T/s$: after step 3, $P_TZ^T=0$, so $A^{-1}Z^T=\Phi^+Z^T$ by (2). The value of $s$ in step 4 is the mean non-translational eigenvalue. It lies between the smallest and the largest of them, so it does not worsen the condition number.

Applying $Q$ amounts to subtracting means and costs of order $N^2$ operations. The Cholesky factorization takes about $(3N)^3/6=4.5N^3$ multiply-add pairs, and storage is $9N^2$ numbers. If $\Phi$ comes from central differences of forces without use of symmetry, it takes $6N$ force calculations, which in a first-principles setting is the expensive part.

In the check, translations are recognized by overlap. On data that have not passed steps 3 and 5, selecting the three lowest frequencies could instead discard a soft polar mode, or an unstable one.

## Worked example

The tetragonal cell has $a=0.36$ nm, $c=0.52$ nm and $\Omega=0.06739$ nm$^3$, so $C=43.019$ N/m. Cations sit at the corner and the body centre. Columns of oxygen along $z$ are shifted alternately up and down by $0.045c$. Each cation then has four short bonds (0.2092 nm, 120 N/m) and four long ones (0.2365 nm, 40 N/m). Neighbouring oxygens are joined by springs of 20 N/m. All bonds are Morse bonds with exponent 18 nm$^{-1}$, at rest in the reference structure. These are round model parameters; $\Phi$ and $Z$ from a first-principles calculation enter the scheme in the same way.

The cation charge is 5.6 in the plane and 5.0 along $z$. Each oxygen has its short bonds in one vertical plane and its long bonds in the perpendicular one. Its charge is $-3.3$ for in-plane motion in the plane of the short bonds, $-2.3$ in that of the long bonds, and $-2.5$ along $z$. The sums vanish: $2(5.6)-2(3.3)-2(2.3)=0$ and $2(5.0)-4(2.5)=0$.

For a field along $x$, use the freedom of translation to hold the cations still. Two oxygens are then restrained by their long bonds and two by their short bonds. An oxygen displaced along $x$ stretches two bonds, each with direction cosine $(a/2)/r$:

$$K_{\rm long}=2(40)\left(\frac{0.18}{0.2365}\right)^2=46.34\ \text{N/m},$$
$$K_{\rm short}=2(120)\left(\frac{0.18}{0.2092}\right)^2=177.68\ \text{N/m}.$$

The oxygen–oxygen springs do not act: they join either oxygens that move together, or oxygens whose relative motion is perpendicular to an unstressed spring. Each oxygen moves by $eqE/K$, so

$$\varepsilon_{{\rm ion},xx}=43.019\left[\frac{2(2.3)^2}{46.34}+\frac{2(3.3)^2}{177.68}\right]=9.821+5.273=15.095 .$$

Along $z$ all oxygens move together against the cations. The sum of bond stiffness times squared direction cosine is 383.90 N/m, and the relative charge is 10, so $\varepsilon_{{\rm ion},zz}=43.019(100)/383.90=11.206$.

The projected inverse gives 15.0946 and 11.2058. So does a calculation from the definition: relax the anharmonic crystal in fields of $\pm0.01$ V/nm with one atom pinned, and divide the dipole by the field. For 200 sets of masses, drawn independently for each atom between 1 and $10^4$ u, the mode sum differed from (3) by at most $8.9\times10^{-13}$ of $\varepsilon_{{\rm ion},xx}$.

### Reading the two modes

Along $x$ the model reduces to a cation coordinate $h$ joined to the long-bonded oxygens $p$ by $K_{\rm long}$ and to the short-bonded oxygens $r$ by $K_{\rm short}$. With cation mass $m_c$ and oxygen mass $m_o$,

$$m_o\ddot p=-K_{\rm long}(p-h),\qquad m_o\ddot r=-K_{\rm short}(r-h),$$
$$m_c\ddot h=K_{\rm long}(p-h)+K_{\rm short}(r-h).$$

If $m_c\gg m_o$, the cations stand still and the oxygen pairs vibrate separately. The mode contributions tend to the two terms above, 9.82 and 5.27. The original masses are near this limit, with 8.99 and 6.10; the finite cation mass mixes the pairs.

If $m_c\ll m_o$, the upper mode is motion of the cations alone. Equation (6) with charge $2(5.6)$ and stiffness $2(46.34+177.68)$ N/m gives

$$43.019\,\frac{(11.2)^2}{448.05}=12.04,$$

which leaves 3.05 for the lower mode. The swapped masses give 11.79 and 3.30. The two limits divide the same total differently.

## Failure modes

**Residual charge.** Finite sampling or an incomplete basis can leave $\sum_\kappa Z_\kappa=q\neq0$. Then $ZT=q/\sqrt N$ and $T^TMT=M_{\rm tot}/N$, so the factor $ZR$ in the mode sum replaces each charge by

$$Z_\kappa\to Z_\kappa-q\,\frac{m_\kappa}{M_{\rm tot}} .$$

Mass independence is lost. With an error of $0.10e$ on one cation, the mode sum along $x$ is 15.142 for the original masses, 15.293 for equal masses and 15.379 for swapped masses. The order follows from the share of the correction that returns to the cations, which move together along $x$: $357/421=0.85$, $0.33$ and $32/746=0.04$.

The projection $ZQ$ shares $q$ equally, like equal masses. It is the smallest change of $Z$, in the sum of squares, that restores neutrality, but it cannot know which atom was wrong. The result 15.293 is still 1.3% above the error-free value. A spread of the mode sum over several mass sets, taken before step 3, therefore shows how sensitive the result is to $q$, though not the actual error, which depends on the atoms that carry the faulty charge. After step 3 the agreement is restored, and it says nothing about the accuracy of the charges.

**Plain inversion.** Let the faulty atom, number 1, also carry a spurious on-site spring $k$. The matrix is now invertible, which hides the problem. Adding the force equations of all atoms cancels the internal forces and leaves $ku_1=eqE$. The crystal drifts rigidly by $eqE/k$ and gains the dipole $e^2q^2E/k$. The remaining displacement, measured from atom 1, obeys the original equations with that atom pinned, and gives the original response. Hence

$$\varepsilon_{\rm plain}=\varepsilon_{\rm ion}+C\frac{q^2}{k}=15.095+43.019\,\frac{(0.10)^2}{0.01}=58.11$$

for $k=0.01$ N/m. This spring is tiny beside the lowest non-translational eigenvalue, 45.7 N/m, yet the ionic part of the permittivity is almost quadrupled. Steps 2 and 3 bring the result back to 15.293, where the error of the shared charge remains.

**Wrong electrical boundary condition.** $\Phi$ must be taken at zero macroscopic field. If instead the displacement field along $z$ is held at zero, the ions create the field $E_z=-eZ_zu/(\varepsilon_0\varepsilon_\infty\Omega)$. Its force adds to the restoring force:

$$\Phi_D=\Phi+\frac{C}{\varepsilon_\infty}Z_z^TZ_z .$$

Let $x=Z_z\Phi^+Z_z^T$ and solve $\Phi_Dw=Z_z^T$. With $y=Z_zw$ this reads $\Phi w=Z_z^T(1-Cy/\varepsilon_\infty)$. Hence $y=x(1-Cy/\varepsilon_\infty)$, or $y=x/(1+Cx/\varepsilon_\infty)$. Since $Cx=\varepsilon_{{\rm ion},zz}$, formula (3) used with $\Phi_D$ returns

$$\frac{\varepsilon_{\rm ion}\varepsilon_\infty}{\varepsilon_\infty+\varepsilon_{\rm ion}}=\frac{11.206\times4.8}{16.006}=3.36$$

instead of 11.21, for $\varepsilon_\infty=4.8$. Mass independence does not reveal this fault, because $\Phi_D$ also satisfies $\Phi_DT=0$.

**Soft modes.** For a small error $\delta\Phi$ that respects translations, $\delta\Phi^+\approx-\Phi^+\delta\Phi\,\Phi^+$. For a diagonal component with charge row $z$, to first order,

$$|\delta\varepsilon|\le C\|\delta\Phi\|\,z(\Phi^+)^2z^T\le\frac{\|\delta\Phi\|}{\lambda_{\min}}\,\varepsilon_{\rm ion},$$

because each eigenvalue of $\Phi^+$ is at most $1/\lambda_{\min}$. In the example an error of norm 0.5 N/m changes the result by at most about 1%. Near a polar instability $\lambda_{\min}\to0$ and the permittivity is truly large. A threshold that discards small eigenvalues would delete this response. A negative eigenvalue means that the structure is not a minimum, and (3) then describes no stable equilibrium.

**Finite frequency.** For an undamped drive at angular frequency $\omega$, (1) becomes $(\Phi-\omega^2M)u=eZ^T\mathbf E$. Expanding $u$ in modes replaces $\omega_m^2$ by $\omega_m^2-\omega^2$ in (4); translations still drop out because their mode charge is zero. The masses now matter: at 1 THz the original masses give 15.320 along $x$ and the swapped ones 15.784. At 10 GHz the original masses give a relative change from the static value of only $1.5\times10^{-6}$.

**Strain.** The cell is clamped. The example has inversion symmetry, under which strain is even and polarization odd, so no linear coupling between them exists. A crystal without inversion symmetry can have a piezoelectric contribution that (3) omits.

## The number in a gate stack

With $\varepsilon_\infty=4.8$ the total permittivity is 19.9 in the plane and 16.0 along $z$. Take a 2.0 nm film with $z$ along its normal, on 0.5 nm of silicon dioxide with permittivity 3.9. The equivalent oxide thickness of the film is $3.9(2.0)/16.006=0.487$ nm, and that of the stack is 0.987 nm. If all of 0.8 V drops across the two layers, continuity of the displacement field gives

$$E_{\rm film}=\frac{0.8\ \text{V}}{2.0\ \text{nm}+0.5\ \text{nm}\,(16.006/3.9)}=0.197\ \text{V/nm}=1.97\ \text{MV/cm},$$

and 8.10 MV/cm in the interlayer. These are 0.49 and 0.68 of rough breakdown fields of 4 and 12 MV/cm.

The parameters were chosen in the rough regime of hafnium dioxide, whose films have permittivities of roughly 20. The total is thus of a typical size, but it is not a prediction for any phase of hafnia. Real films are often amorphous or polycrystalline, which breaks the assumption of one oriented crystal. Turning the crystal so that $x$ lies along the normal would lower the film's equivalent thickness from 0.487 to $3.9(2.0)/19.895=0.392$ nm. The interlayer matters more: it doubles the equivalent thickness of the stack.

The estimate also uses the bulk permittivity for a film only about four cells thick, so the effects of surfaces and interfaces on the film's response are left out. The same limit applies to the bulk value 3.9 used for the 0.5 nm interlayer. Four other effects can be estimated with Born charges and $\varepsilon_\infty$ held fixed:

- The operating field changes the ratio of ionic polarization to field along $z$ by 0.005%. The small-signal response about that field changes by about three times as much, 0.014%, because the leading correction to the polarization is cubic in the field.
- A linear expansion of 0.2%, a rough allowance for heating to 400 K, raises the ionic part by 1.4% in both directions.
- Classical thermal motion at 400 K in the fixed cell raises the ionic part by about 1.0 along $x$ and between 0.4 and 0.5 along $z$, roughly 4 to 7%. The short sampling run listed below gives $0.70\pm0.09$ and $0.42\pm0.06$; the values quoted first come from longer sampling, and the short-run value along $x$ lies between three and four of its standard errors below them. All cells are forced to move in phase. Lifting that constraint matters: to first order in temperature the in-phase cell gives 0.90 along $x$ and 0.45 along $z$, while a sum over all wavevectors of the same short-range model gives 1.10 and 0.68. Quantum effects are also left out, so this gives a size and not a correction to apply.
- A leakage current of 1 A/cm$^2$, a rough value treated as ohmic, equals the displacement current at 57 kHz. Real leakage usually rises faster than linearly with field, which raises its small-signal conductance and the crossover frequency; a Poole–Frenkel estimate at 300 K, with $\varepsilon_\infty$ as the permittivity in the barrier lowering, puts the crossover about ten times higher. That bulk mechanism is marginal here, because the barrier maximum lies 1.2 nm from the trap in a 2 nm film. Direct tunnelling through a stack this thin depends less steeply on voltage; a rough WKB estimate with typical barriers and masses gives a factor of about 3 to 5. Well above the crossover, and well below the lattice frequencies, the current through the film is mainly the displacement current set by the permittivity computed here.

The numerical output below lists the model inputs and most of the results. The longer thermal sampling, the first-order thermal estimates, the small-signal change at the operating field and the Poole–Frenkel and tunnelling estimates are not part of it.

## Computed values

```
cell a, c = 0.36, 0.52 nm; oxygen shift 0.045 c
cell volume = 0.06739 nm^3
e^2/(eps0 V) = 43.019 N/m
bond lengths short, long = 0.2092, 0.2365 nm
stiffness short, long, O-O = 120, 40, 20 N/m; Morse 18 /nm
cation charge xy, z = 5.6, 5.0 e
oxygen charge short, long, z = -3.3, -2.3, -2.5 e
masses cation, oxygen = 178.5, 16.0 u
lowest nonzero eigenvalue of Phi = 45.704 N/m
K_short, K_long = 177.682, 46.342 N/m
K_axis = 383.902 N/m
hand xx parts short, long = 5.2732, 9.8214
eps_ion pseudo-inverse xx, zz = 15.0946, 11.2058
eps_ion finite field xx, zz = 15.0946, 11.2058
masses real (178.5, 16.0 u): mode sum xx = 15.0946
  mode 230.4 cm^-1 gives 8.9940
  mode 453.7 cm^-1 gives 6.1006
masses equal (50.0, 50.0 u): mode sum xx = 15.0946
  mode 147.8 cm^-1 gives 5.3275
  mode 360.9 cm^-1 gives 9.7671
masses swapped (16.0, 178.5 u): mode sum xx = 15.0946
  mode 83.0 cm^-1 gives 3.3044
  mode 502.1 cm^-1 gives 11.7901
200 random mass sets, largest relative error = 8.9e-13
residual charge = 0.10 e, residual spring = 0.01 N/m
  charged cell, masses real: xx = 15.1418
  charged cell, masses equal: xx = 15.2934
  charged cell, masses swapped: xx = 15.3794
plain inverse xx = 58.114, of which drift = 43.019
repaired data xx = 15.2932
fixed-D force constants zz = 3.3605
eps_inf = 4.8; total xx, zz = 19.895, 16.006
film, interlayer = 2.0, 0.5 nm; bias 0.8 V; SiO2 k = 3.9
EOT film, stack = 0.487, 0.987 nm
field film, interlayer = 1.97, 8.10 MV/cm
rough breakdown film, interlayer = 4, 12 MV/cm
field / breakdown = 0.49, 0.68
operating field changes eps_ion zz by 0.0047 %
expansion 0.2 % changes eps_ion xx, zz by 1.41, 1.38 %
anharmonic shift at 400 K, xx = 0.70 +/- 0.09
anharmonic shift at 400 K, zz = 0.42 +/- 0.06
sampling efficiency, lowest = 0.35
eps_ion xx at 1 THz, real, swapped masses = 15.320, 15.784
relative change of eps_ion xx at 10 GHz = 1.5e-06
leakage 1 A/cm^2 (rough): corner = 56.9 kHz
```
